# Quadratically accurate SCF properties from an adjoint-weighted residual: test program

```python
# Result under test: for an SCF map G with fixed point D*, the dipole estimate
#   P_c(D) = P(D) + <z, G(D) - D>,  (1 - J(D))^T z = m,  J = dG/dD,
# has the error -1/2 <z*, G''[e,e]> + O(e^3), with e = D - D*.
# D: spin-summed density matrix in a Loewdin-orthonormal basis
# m: electronic dipole operator (minus the position along the symmetry axis)
# z: adjoint (Z-vector) matrix;  X: response density;  <A,B> = sum of A*B
# System: water, restricted Hartree-Fock, 6-31G; atomic units inside.
import numpy as np
from scipy import constants as const
from pyscf import gto, scf

bohr = const.physical_constants["Bohr radius"][0]
au_dipole = const.physical_constants["atomic unit of electric dipole mom."][0]
debye = 1e-21 / const.c
bond_angstrom, angle_degree = 0.96, 104.5
bond = bond_angstrom * const.angstrom / bohr
half = np.radians(angle_degree) / 2
y_h, z_h = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y_h, z_h)], ["H", (0, -y_h, z_h)]],
            basis="6-31g", unit="Bohr", verbose=0)
n_occ = mol.nelectron // 2
n_bas = mol.nao_nr()

# Integrals in the orthonormal basis
overlap = mol.intor("int1e_ovlp")
s_val, s_vec = np.linalg.eigh(overlap)
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
s_inv = (s_vec / np.sqrt(s_val)) @ s_vec.T
h_core = s_inv @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ s_inv
m = -s_inv @ mol.intor("int1e_r")[2] @ s_inv
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                s_inv, s_inv, s_inv, s_inv, optimize=True)
two_electron = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n_bas**2, n_bas**2)
nuclear_dipole = float(mol.atom_charges() @ mol.atom_coords()[:, 2])


def dot(a, b):
    return float(np.sum(a * b))


def potential(D):
    v = (two_electron @ D.ravel()).reshape(n_bas, n_bas)
    return 0.5 * (v + v.T)


def orbitals(D, field=0.0):
    return np.linalg.eigh(h_core + field * m + potential(D))


def scf_map(D, field=0.0):
    occupied = orbitals(D, field)[1][:, :n_occ]
    return 2 * occupied @ occupied.T


def dipole(D):
    return nuclear_dipole + dot(m, D)


def converge(D, field=0.0):
    for _ in range(400):
        residual = scf_map(D, field) - D
        if np.linalg.norm(residual) < 3e-13:
            return D
        D = D + 0.6 * residual
    raise AssertionError("SCF reference not converged")


def adjoint(D):
    """Solve the occupied-virtual Z-vector equation at D; return z and X."""
    eps, C = orbitals(D)
    o, v = slice(0, n_occ), slice(n_occ, n_bas)
    mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C, optimize=True)
    vovo = mo[v, o, v, o]
    hessian = (4 * vovo - mo[v, v, o, o].transpose(0, 2, 1, 3)
               - vovo.transpose(0, 3, 2, 1))
    gaps = eps[v][:, None] - eps[o][None, :]
    assert gaps.min() > 0.05
    size = gaps.size
    matrix = hessian.reshape(size, size) + np.diag(gaps.ravel())
    rhs = -2 * (C[:, v].T @ m @ C[:, o]).ravel()
    amplitudes = np.linalg.solve(matrix, rhs).reshape(gaps.shape)
    X = C[:, v] @ amplitudes @ C[:, o].T
    X = X + X.T
    return m + potential(X), X


def corrected(D, z):
    return dipole(D) + dot(z, scf_map(D) - D)


# Orthonormal basis of the symmetric matrices, for explicit Jacobians
sym_basis = []
for p in range(n_bas):
    for q in range(p + 1):
        E = np.zeros((n_bas, n_bas))
        E[p, q] = E[q, p] = 1.0 if p == q else np.sqrt(0.5)
        sym_basis.append(E)
sym_basis = np.array(sym_basis)


def to_vector(A):
    return np.einsum("kpq,pq->k", sym_basis, A)


def to_matrix(a):
    return np.einsum("k,kpq->pq", a, sym_basis)


def numerical_jacobian(D, step=1e-4):
    columns = [to_vector(scf_map(D + step * E) - scf_map(D - step * E)) / (2 * step)
               for E in sym_basis]
    return np.array(columns).T


# Reference density, and comparison with an independent SCF solver
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
D_ref = converge(s_half @ np.asarray(mf.make_rdm1()) @ s_half)
P_ref = dipole(D_ref)
P_solver = mf.dip_moment(unit="AU", verbose=0)[2]
assert abs(P_ref - P_solver) < 1e-5

# Starting density: one diagonalization from superposed atomic densities
guess = np.asarray(mf.get_init_guess(key="minao"))
D_start = scf_map(s_half @ guess @ s_half)
e_start = D_start - D_ref
z_ref, X_ref = adjoint(D_ref)
z_start, X_start = adjoint(D_start)

# Adjoint equation and Newton identity against finite-difference Jacobians
identity = np.eye(len(sym_basis))
A_start = identity - numerical_jacobian(D_start)
J_ref = numerical_jacobian(D_ref)
A_ref = identity - J_ref
adjoint_defect = np.abs(A_start.T @ to_vector(z_start) - to_vector(m)).max()
assert adjoint_defect < 1e-5
R_start = scf_map(D_start) - D_start
newton_density = D_start + to_matrix(np.linalg.solve(A_start, to_vector(R_start)))
P_newton = dipole(newton_density)
P_corr = corrected(D_start, z_start)
assert abs(P_newton - P_corr) < 1e-6
J_eigs = np.linalg.eigvals(J_ref)
assert np.abs(J_eigs.imag).max() < 1e-4
smallest_singular = np.linalg.svd(A_ref, compute_uv=False).min()
assert smallest_singular > 0.01

# Response density against self-consistent calculations in a finite field
field = 2e-4
X_field = (converge(D_ref, field) - converge(D_ref, -field)) / (2 * field)
response_defect = np.abs(X_field - X_ref).max()
assert response_defect < 1e-4

# Split of the correction into the change to the output dipole, <m,R>, and the
# two-electron response term, <X,V[R]> (screening_part). In this molecule exchange
# outweighs Coulomb screening, so the response enhances the dipole operator.
output_part = dot(m, R_start)
screening_part = dot(X_start, potential(R_start))
assert abs(dipole(D_start) + output_part + screening_part - P_corr) < 1e-10


def half_second_order(e, step=3e-3):
    """1/2 <z*, G''[e,e]> from second differences of the SCF map."""
    length = np.linalg.norm(e)
    w = e / length
    second = (scf_map(D_ref + step * w) - 2 * scf_map(D_ref)
              + scf_map(D_ref - step * w)) / step**2
    return 0.5 * length**2 * dot(z_ref, second)


# Quadratic coefficients for a physical and for a random density error
rng = np.random.default_rng(7)
random_error = rng.normal(size=(n_bas, n_bas))
random_error = random_error + random_error.T
random_error *= np.linalg.norm(e_start) / np.linalg.norm(random_error)
coefficients = []
for e in (e_start, random_error):
    t = 0.01
    own = sum(corrected(D_ref + s * e, adjoint(D_ref + s * e)[0]) - P_ref
              for s in (t, -t)) / (2 * t**2)
    frozen = sum(corrected(D_ref + s * e, z_ref) - P_ref for s in (t, -t)) / (2 * t**2)
    predicted = half_second_order(e)
    assert abs(own + predicted) < 1e-2 * abs(predicted)
    assert abs(frozen - predicted) < 1e-2 * abs(predicted)
    coefficients.append((own, frozen, predicted))

# Linear error left by a stale adjoint, and by the output density
t = 1e-3
stale_slope = (corrected(D_ref + t * e_start, z_start)
               - corrected(D_ref - t * e_start, z_start)) / (2 * t)
stale_formula = -float(to_vector(z_start - z_ref) @ A_ref @ to_vector(e_start))
assert abs(stale_slope - stale_formula) < 1e-5 + 1e-3 * abs(stale_formula)
output_slope = (dipole(scf_map(D_ref + t * e_start))
                - dipole(scf_map(D_ref - t * e_start))) / (2 * t)
eps_ref, C_ref = orbitals(D_ref)
gap = eps_ref[n_occ] - eps_ref[n_occ - 1]
w_mo = C_ref.T @ potential(e_start) @ C_ref
block = 2 * w_mo[n_occ:, :n_occ] / (eps_ref[None, :n_occ] - eps_ref[n_occ:, None])
chi_v_e = C_ref[:, n_occ:] @ block @ C_ref[:, :n_occ].T
output_formula = dot(m, chi_v_e + chi_v_e.T)
assert abs(output_slope - output_formula) < 1e-5

# Scaling of the density error
scaling_rows = []
for k in range(5):
    t = 0.25**k
    D = D_ref + t * e_start
    scaling_rows.append((t, dipole(D) - P_ref, dipole(scf_map(D)) - P_ref,
                         corrected(D, adjoint(D)[0]) - P_ref,
                         corrected(D, z_start) - P_ref))
ratio_output = scaling_rows[-2][2] / scaling_rows[-1][2]
ratio_corrected = scaling_rows[-2][3] / scaling_rows[-1][3]
assert abs(ratio_output - 4) < 0.4
assert abs(ratio_corrected - 16) < 1.6

# Linearly mixed SCF run
mixing = 0.5
D = D_start.copy()
run_rows = []
for iteration in range(9):
    if iteration % 2 == 0:
        e = D - D_ref
        run_rows.append((iteration, np.linalg.norm(e), dipole(D) - P_ref,
                         dipole(scf_map(D)) - P_ref,
                         corrected(D, adjoint(D)[0]) - P_ref, -half_second_order(e)))
    D = D + mixing * (scf_map(D) - D)
assert abs(run_rows[-1][4] - run_rows[-1][5]) < 0.05 * abs(run_rows[-1][5]) + 1e-11

print("Water, RHF/6-31G; dipoles in e*a0 unless marked")
print(f"O-H length {bond_angstrom} angstrom, angle {angle_degree} degree")
print(f"basis functions {n_bas}, occupied orbitals {n_occ}")
print(f"Z-vector unknowns {n_occ * (n_bas - n_occ)}")
print(f"orbital gap at D* {gap:.4f} hartree")
print(f"eigenvalues of J at D*: {J_eigs.real.min():.4f} to {J_eigs.real.max():.4f}")
print(f"smallest singular value of 1-J at D* {smallest_singular:.4f}")
print(f"converged dipole {P_ref:.6f} = {P_ref * au_dipole / debye:.4f} debye")
print(f"difference from independent solver {abs(P_ref - P_solver):.1e}")
print("Starting density:")
print(f"  norm of density error {np.linalg.norm(e_start):.5f}")
print(f"  norm of residual {np.linalg.norm(R_start):.5f}")
print(f"  input dipole {dipole(D_start):.6f}")
print(f"  <m,R> {output_part:.6f}")
print(f"  output dipole {dipole(scf_map(D_start)):.6f}")
print(f"  <X,V[R]> {screening_part:.6f}")
print(f"  corrected dipole {P_corr:.6f} = {P_corr * au_dipole / debye:.4f} debye")
print(f"  dipole of Newton density {P_newton:.6f}")
print(f"largest defect of adjoint equation {adjoint_defect:.1e} a.u.")
print(f"largest defect of response density {response_defect:.1e} a.u.")
print("Coefficients of t^2: z solved at D, z frozen at D*, 1/2<z*,G''[e,e]>")
for name, row in zip(("starting error", "random error"), coefficients):
    print(f"  {name}: {row[0]:.6f} {row[1]:.6f} {row[2]:.6f}")
print(f"slope in t, output dipole: {output_slope:.6f}, formula {output_formula:.6f}")
print(f"slope in t, stale z: {stale_slope:.6f}, formula {stale_formula:.6f}")
print("Dipole errors: t, input, output, corrected, stale z")
for row in scaling_rows:
    print(f"  {row[0]:.6f} " + " ".join(f"{x:.3e}" for x in row[1:]))
print(f"last ratio, output {ratio_output:.3f}, corrected {ratio_corrected:.3f}")
print(f"SCF run, mixing {mixing}: step, |e|, input, output, corrected, predicted")
for row in run_rows:
    print(f"  {row[0]} " + " ".join(f"{x:.3e}" for x in row[1:]))
print("checks complete")
```

Printed output:

```
Water, RHF/6-31G; dipoles in e*a0 unless marked
O-H length 0.96 angstrom, angle 104.5 degree
basis functions 13, occupied orbitals 5
Z-vector unknowns 40
orbital gap at D* 0.7044 hartree
eigenvalues of J at D*: -0.5920 to 0.5189
smallest singular value of 1-J at D* 0.4649
converged dipole 1.035316 = 2.6315 debye
difference from independent solver 6.4e-09
Starting density:
  norm of density error 0.29039
  norm of residual 0.36199
  input dipole 1.311343
  <m,R> -0.307143
  output dipole 1.004200
  <X,V[R]> 0.033457
  corrected dipole 1.037657 = 2.6375 debye
  dipole of Newton density 1.037657
largest defect of adjoint equation 1.4e-09 a.u.
largest defect of response density 3.0e-07 a.u.
Coefficients of t^2: z solved at D, z frozen at D*, 1/2<z*,G''[e,e]>
  starting error: 0.001641 -0.001641 -0.001641
  random error: 0.001217 -0.001217 -0.001217
slope in t, output dipole: -0.029525, formula -0.029525
slope in t, stale z: 0.004382, formula 0.004382
Dipole errors: t, input, output, corrected, stale z
  1.000000 2.760e-01 -3.112e-02 2.340e-03 2.340e-03
  0.250000 6.901e-02 -7.473e-03 1.121e-04 9.811e-04
  0.062500 1.725e-02 -1.851e-03 6.556e-06 2.669e-04
  0.015625 4.313e-03 -4.617e-04 4.030e-07 6.804e-05
  0.003906 1.078e-03 -1.154e-04 2.508e-08 1.709e-05
last ratio, output 4.002, corrected 16.067
SCF run, mixing 0.5: step, |e|, input, output, corrected, predicted
  0 2.904e-01 2.760e-01 -3.112e-02 2.340e-03 1.641e-03
  2 7.490e-02 6.618e-02 1.208e-02 -3.651e-05 -3.721e-05
  4 2.882e-02 2.401e-02 5.958e-03 -1.039e-06 -1.165e-06
  6 1.196e-02 9.443e-03 2.547e-03 5.588e-07 5.453e-07
  8 5.260e-03 3.830e-03 1.093e-03 2.286e-07 2.271e-07
checks complete
```
